**Moments of the local density of states from n Lanczos steps**

The program tests that the continued fraction G_n, built from the Lanczos coefficients a_0…a_{n−1} and b_1…b_{n−1}, has the exact moments μ_k = ⟨u_0|H^k|u_0⟩ for k = 0 to 2n−1. Here u_0 is the starting orbital and H the Hamiltonian of an infinite square lattice with an impurity; energies are in units of the hopping V. In rational arithmetic it asserts this equality for n = 1 to 6, and that moment 2n falls short by b_1²…b_n². For n = 4 it also obtains the moments from a Brillouin-zone Green's function and from a 49-site cluster. Further assertions cover the remainder formula for G − G_n, the effect of a terminator, Lorentzian broadening, a closed six-site ring and a complex Hermitian matrix. The output shows agreement through moment 7 and a deficit of 316.235 V⁸ in moment 8. It also shows that G_4 is accurate at z = 10V but poor at z = 0.5iV. A last test shows the loss of orthogonality in plain floating-point recursion and its cure by reorthogonalisation.

## Program and output

```python
"""
Result under test: n exact Lanczos steps from a local orbital u0 give a
continued fraction G_n(z) whose local density of states has the exact moments
mu_k = <u0|H^k|u0> for k = 0 .. 2n-1; moment 2n is too small by b_1^2...b_n^2.

Symbols: a[j] = a_j (j = 0..n-1); b2[j] = b_{j+1}^2 (squared couplings);
phi = unnormalised Lanczos vectors; poles, weights = peaks of the LDOS of G_n.
Model: infinite square lattice, nearest hopping -V, diagonal hopping V/4,
site energy V on the seed orbital only. Energies are in units of V.
"""
from fractions import Fraction as F
import numpy as np
from scipy.integrate import quad

NEAR, DIAG, SEED_ENERGY = F(-1), F(1, 4), F(1)
ORIGIN = (0, 0)
HOPS = [((1, 0), NEAR), ((-1, 0), NEAR), ((0, 1), NEAR), ((0, -1), NEAR),
        ((1, 1), DIAG), ((1, -1), DIAG), ((-1, 1), DIAG), ((-1, -1), DIAG)]


def apply_lattice(vec):
    """H times a sparse vector on the unbounded lattice."""
    out = {}
    for (x, y), c in vec.items():
        for (dx, dy), h in HOPS:
            site = (x + dx, y + dy)
            out[site] = out.get(site, F(0)) + h * c
    if ORIGIN in vec:
        out[ORIGIN] = out.get(ORIGIN, F(0)) + SEED_ENERGY * vec[ORIGIN]
    return out


def apply_ring(vec):
    """H of a closed ring of six equal sites with hopping -V."""
    out = {}
    for s, c in vec.items():
        for t in ((s + 1) % 6, (s - 1) % 6):
            out[t] = out.get(t, F(0)) - c
    return out


def dot(u, v):
    return sum((c * v.get(s, F(0)) for s, c in u.items()), F(0))


def exact_lanczos(apply_h, seed, steps):
    """Rational Lanczos recursion; stops early if the space closes."""
    a, b2, phi = [], [], [{seed: F(1)}]
    norm = F(1)
    for k in range(steps):
        nxt = apply_h(phi[k])
        ak = dot(phi[k], nxt) / norm
        for s, c in phi[k].items():
            nxt[s] = nxt.get(s, F(0)) - ak * c
        if k > 0:
            for s, c in phi[k - 1].items():
                nxt[s] = nxt.get(s, F(0)) - b2[k - 1] * c
        new_norm = dot(nxt, nxt)
        a.append(ak)
        b2.append(new_norm / norm)
        phi.append(nxt)
        norm = new_norm
        if norm == 0:
            break
    return a, b2, phi


def direct_moments(apply_h, seed, kmax):
    """<u0|H^k|u0> from repeated application of H."""
    vec, result = {seed: F(1)}, []
    for _ in range(kmax + 1):
        result.append(vec.get(seed, F(0)))
        vec = apply_h(vec)
    return result


def tridiagonal_moments(a, b2, n, kmax):
    """(T_n^k)_00 in rational arithmetic (unnormalised basis)."""
    c, result = [F(1)] + [F(0)] * (n - 1), []
    for _ in range(kmax + 1):
        result.append(c[0])
        c = [(c[j - 1] if j > 0 else F(0)) + a[j] * c[j]
             + (b2[j] * c[j + 1] if j + 1 < n else F(0)) for j in range(n)]
    return result


def product(values):
    p = F(1)
    for v in values:
        p *= v
    return p


def continued_fraction(z, a, b2, n, tail=0.0):
    """G_n(z); tail is a self-energy put on the last level."""
    sigma = tail
    for j in reversed(range(n)):
        g = 1.0 / (z - a[j] - sigma)
        if j > 0:
            sigma = b2[j - 1] * g
    return g


def lattice_green(z, nk):
    """Infinite-lattice G(z) at the seed: zone average, then impurity."""
    q = 2 * np.pi * np.arange(nk) / nk
    cx, cy = np.cos(q)[:, None], np.cos(q)[None, :]
    band = 2 * float(NEAR) * (cx + cy) + 4 * float(DIAG) * cx * cy
    g0 = np.mean(1.0 / (z - band))
    return 1.0 / (1.0 / g0 - float(SEED_ENERGY))


def contour_moments(values, z, kmax):
    """Moments as the integral of z^k G(z) around the whole spectrum."""
    return np.array([np.mean(z**(k + 1) * values).real
                     for k in range(kmax + 1)])


def cluster_matrix(radius):
    """H cut to the square of sites within the given number of hops."""
    span = range(-radius, radius + 1)
    index = {s: i for i, s in enumerate((x, y) for x in span for y in span)}
    h = np.zeros((len(index), len(index)))
    for s, i in index.items():
        for t, c in apply_lattice({s: F(1)}).items():
            if t in index:
                h[index[t], i] = float(c)
    return h, index


def float_lanczos(h, start, n, reorthogonalise):
    q, a, b = [start / np.linalg.norm(start)], [], []
    for k in range(n):
        w = h @ q[k]
        a.append(np.vdot(q[k], w).real)
        w = w - a[k] * q[k]
        if k > 0:
            w = w - b[k - 1] * q[k - 1]
        if reorthogonalise:
            basis = np.array(q).T
            for _ in range(2):
                w = w - basis @ (basis.conj().T @ w)
        b.append(np.linalg.norm(w))
        q.append(w / b[k])
    t = np.diag(a) + np.diag(b[:n - 1], 1) + np.diag(b[:n - 1], -1)
    return t, np.array(q[:n]).T


# Exact theorem and exact first failure, for n = 1 .. 6
NMAX, n = 6, 4
a_ex, b2_ex, phi = exact_lanczos(apply_lattice, ORIGIN, NMAX)
mu = direct_moments(apply_lattice, ORIGIN, 2 * NMAX)
for i in range(NMAX + 1):
    for j in range(i):
        assert dot(phi[i], phi[j]) == 0
deficits = []
for m in range(1, NMAX + 1):
    tm = tridiagonal_moments(a_ex, b2_ex, m, 2 * m)
    assert all(tm[k] == mu[k] for k in range(2 * m))
    deficits.append(mu[2 * m] - tm[2 * m])
    assert deficits[-1] == product(b2_ex[:m]) and deficits[-1] > 0

# Moments from the Green's functions themselves
a, b2 = [float(v) for v in a_ex], [float(v) for v in b2_ex]
mu_f = np.array([float(v) for v in mu])
z_ring = 10.0 * np.exp(2j * np.pi * np.arange(128) / 128)
g_lattice = np.array([lattice_green(z, 64) for z in z_ring])
mu_zone = contour_moments(g_lattice, z_ring, 2 * n)
assert np.allclose(mu_zone, mu_f[:2 * n + 1], rtol=1e-9, atol=1e-6)
mu_cf = contour_moments(continued_fraction(z_ring, a, b2, n), z_ring, 2 * n)
assert np.allclose(mu_cf[:2 * n], mu_f[:2 * n], rtol=1e-9, atol=1e-6)
assert abs(mu_f[2 * n] - mu_cf[2 * n] - float(deficits[n - 1])) < 1e-5

# Peaks of the continued-fraction LDOS
off = np.sqrt(b2[:n - 1])
poles, vectors = np.linalg.eigh(np.diag(a[:n]) + np.diag(off, 1)
                                + np.diag(off, -1))
weights = vectors[0]**2
z_test = 0.3 + 0.7j
assert abs(np.sum(weights / (z_test - poles))
           - continued_fraction(z_test, a, b2, n)) < 1e-12
for k in range(2 * n):
    assert np.isclose(np.sum(weights * poles**k), mu_f[k], rtol=1e-10)

# Smallest sufficient cluster: all sites within n-1 hops
h_small, idx_small = cluster_matrix(n - 1)
e_small, v_small = np.linalg.eigh(h_small)
w_small = v_small[idx_small[ORIGIN]]**2
mu_small = np.array([np.sum(w_small * e_small**k) for k in range(2 * n + 1)])
assert np.allclose(mu_small[:2 * n], mu_f[:2 * n], rtol=1e-10, atol=1e-9)
cluster_deficit = mu_f[2 * n] - mu_small[2 * n]
assert cluster_deficit > 1e-3

# Exact remainder G - G_n on a larger cluster
h_big, idx_big = cluster_matrix(8)
u0, phi_n = np.zeros(len(idx_big)), np.zeros(len(idx_big))
u0[idx_big[ORIGIN]] = 1.0
for s, c in phi[n].items():
    phi_n[idx_big[s]] = float(c)
shifted = z_test * np.eye(len(idx_big)) - h_big
gap = (u0 @ np.linalg.solve(shifted, u0)
       - continued_fraction(z_test, a, b2, n))
remainder = (phi_n @ np.linalg.solve(shifted, phi_n)
             / np.prod(z_test - poles)**2)
assert abs(gap) > 1e-6 and abs(gap - remainder) < 1e-10

# Accuracy far from and near the spectrum, infinite lattice
comparison = []
for z in (10.0 + 0j, 0.5j):
    exact_g, approx_g = lattice_green(z, 400), continued_fraction(z, a, b2, n)
    comparison.append((z, exact_g, approx_g, abs(exact_g - approx_g)))
assert comparison[0][3] < 1e-3 * comparison[1][3]

# Square-root terminator, centre and coupling from the band edges
grid = np.linspace(-np.pi, np.pi, 201)
gx, gy = np.cos(grid)[:, None], np.cos(grid)[None, :]
band = 2 * float(NEAR) * (gx + gy) + 4 * float(DIAG) * gx * gy
low, high = band.min(), band.max()
centre, coupling2 = (low + high) / 2, ((high - low) / 4)**2
shift = z_ring - centre
root = np.sqrt(z_ring - low) * np.sqrt(z_ring - high)
tail_g = (shift - root) / (2 * coupling2)
mu_right = contour_moments(
    continued_fraction(z_ring, a, b2, n, b2[n - 1] * tail_g), z_ring, 2 * n)
mu_usual = contour_moments(
    continued_fraction(z_ring, a, b2, n, coupling2 * tail_g), z_ring, 2 * n)
assert np.allclose(mu_right, mu_f[:2 * n + 1], rtol=1e-9, atol=1e-5)
assert np.allclose(mu_usual[:2 * n], mu_f[:2 * n], rtol=1e-9, atol=1e-5)
usual_error = mu_usual[2 * n] - mu_f[2 * n]
assert abs(usual_error - float(product(b2_ex[:n - 1]))
           * (coupling2 - b2[n - 1])) < 1e-5

# With Lorentzian broadening the second moment grows with the energy window
eta, e1, e2 = 0.1, 500.0, 1000.0


def broadened(e):
    return -continued_fraction(e + 1j * eta, a, b2, n).imag / np.pi


growth = quad(lambda e: e * e * (broadened(e) + broadened(-e)), e1, e2)[0]
growth_law = 2 * eta * (e2 - e1) / np.pi
assert abs(growth / growth_law - 1) < 1e-3

# Closed Krylov space: every moment agrees
a_ring, b2_ring, _ = exact_lanczos(apply_ring, 0, 6)
n_ring = len(a_ring)
assert b2_ring[-1] == 0 and n_ring < 6
assert (tridiagonal_moments(a_ring, b2_ring, n_ring, 24)
        == direct_moments(apply_ring, 0, 24))

# Complex Hermitian Hamiltonian
rng = np.random.default_rng(3)
m = rng.normal(size=(30, 30)) + 1j * rng.normal(size=(30, 30))
h_c = (m + m.conj().T) / 10
seed_c = np.zeros(30, complex)
seed_c[0] = 1.0
t_c, _ = float_lanczos(h_c, seed_c, 5, True)
diffs, scales = [], []
for k in range(11):
    exact_k = np.linalg.matrix_power(h_c, k)[0, 0].real
    diffs.append(abs(exact_k - np.linalg.matrix_power(t_c, k)[0, 0]))
    scales.append(np.linalg.norm(h_c, 2)**k)
assert all(diffs[k] < 1e-11 * scales[k] for k in range(10))
assert diffs[10] > 1e-8 * scales[10]

# Rounding: lost orthogonality and repeated copies of an isolated level
levels = np.append(np.linspace(-1, 1, 199), 10.0)
rounding = {}
for flag in (False, True):
    t_r, q_r = float_lanczos(np.diag(levels), np.ones(200), 60, flag)
    overlap = np.max(np.abs(q_r.T @ q_r - np.eye(60)))
    copies = int(np.sum(np.abs(np.linalg.eigvalsh(t_r) - 10.0) < 1e-6))
    rounding[flag] = (overlap, copies)
assert rounding[False][0] > 1e-2 and rounding[False][1] >= 2
assert rounding[True][0] < 1e-12 and rounding[True][1] == 1

print("Energies in units of V; moment k in V^k; G in 1/V")
print(f"hopping near {float(NEAR)}, diagonal {float(DIAG)}, "
      f"seed energy {float(SEED_ENERGY)}; n = {n}")
for j in range(n):
    print(f"a_{j} = {a[j]:.6f} V   b_{j+1}^2 = {b2[j]:.6f} V^2")
print("k, exact moment, moment of G_4 (rational arithmetic)")
tm = tridiagonal_moments(a_ex, b2_ex, n, 2 * n)
for k in range(2 * n + 1):
    print(f"{k}  {float(mu[k]):.6f}  {float(tm[k]):.6f}")
for m_steps, d in enumerate(deficits, 1):
    print(f"n = {m_steps}: deficit of moment {2*m_steps} = {float(d):.6f}")
for p, w in zip(poles, weights):
    print(f"peak at {p:.6f} V, weight {w:.6f}")
print(f"zone-sum moment 8 = {mu_zone[2*n]:.6f} V^8")
print(f"cluster within {n-1} hops: {len(idx_small)} sites, "
      f"moment 8 deficit {cluster_deficit:.6f} V^8")
for z, ge, ga, err in comparison:
    print(f"z = {z:.1f} V: G = {ge:.8f}, G_4 = {ga:.8f}, error {err:.2e}")
print(f"remainder test at z = {z_test} V: |G-G_4| = {abs(gap):.6f} 1/V")
print(f"band edges {low:.4f}, {high:.4f} V; tail centre {centre:.4f} V, "
      f"coupling^2 {coupling2:.4f} V^2")
print(f"moment 8 error, tail strength b_4^2: "
      f"{abs(mu_right[2*n]-mu_f[2*n]):.1e} V^8")
print(f"moment 8 error, tail strength coupling^2: {usual_error:.6f} V^8")
print(f"broadening {eta} V: second moment gained from |E| = {e1:.0f} "
      f"to {e2:.0f} V: {growth:.4f} V^2 (law {growth_law:.4f})")
print(f"six-site ring: recursion closes after {n_ring} steps")
print("rounding test: 200 levels, 60 steps, isolated level at 10")
for flag, name in ((False, "plain"), (True, "reorthogonalised")):
    print(f"{name}: largest overlap error {rounding[flag][0]:.1e}, "
          f"copies of isolated level {rounding[flag][1]}")
print("PASS")
```

Output:

```
Energies in units of V; moment k in V^k; G in 1/V
hopping near -1.0, diagonal 0.25, seed energy 1.0; n = 4
a_0 = 1.000000 V   b_1^2 = 4.250000 V^2
a_1 = 1.411765 V   b_2^2 = 4.378244 V^2
a_2 = 0.846571 V   b_3^2 = 4.369577 V^2
a_3 = 1.015990 V   b_4^2 = 3.889395 V^2
k, exact moment, moment of G_4 (rational arithmetic)
0  1.000000  1.000000
1  1.000000  1.000000
2  5.250000  5.250000
3  15.500000  15.500000
4  70.890625  70.890625
5  275.593750  275.593750
6  1241.019531  1241.019531
7  5336.609375  5336.609375
8  24250.188049  23933.952717
n = 1: deficit of moment 2 = 4.250000
n = 2: deficit of moment 4 = 18.607537
n = 3: deficit of moment 6 = 81.307071
n = 4: deficit of moment 8 = 316.235332
n = 5: deficit of moment 10 = 1279.619462
n = 6: deficit of moment 12 = 5285.961980
peak at -2.290762 V, weight 0.120729
peak at -0.231812 V, weight 0.421920
peak at 2.317385 V, weight 0.311888
peak at 4.479513 V, weight 0.145463
zone-sum moment 8 = 24250.188049 V^8
cluster within 3 hops: 49 sites, moment 8 deficit 25.113586 V^8
z = 10.0+0.0j V: G = 0.11800649+0.00000000j, G_4 = 0.11800510+0.00000000j, error 1.39e-06
z = 0.0+0.5j V: G = -0.05741224-0.49039556j, G_4 = 0.21164224-0.73685506j, error 3.65e-01
remainder test at z = (0.3+0.7j) V: |G-G_4| = 0.179006 1/V
band edges -3.0000, 5.0000 V; tail centre 1.0000 V, coupling^2 4.0000 V^2
moment 8 error, tail strength b_4^2: 1.2e-08 V^8
moment 8 error, tail strength coupling^2: 8.992952 V^8
broadening 0.1 V: second moment gained from |E| = 500 to 1000 V: 31.8320 V^2 (law 31.8310)
six-site ring: recursion closes after 4 steps
rounding test: 200 levels, 60 steps, isolated level at 10
plain: largest overlap error 7.7e-01, copies of isolated level 5
reorthogonalised: largest overlap error 1.1e-15, copies of isolated level 1
PASS
```
